# Roughness-Limited Mobility and Well Width in a Hard-Wall Quantum Well: test program

```python
"""Roughness-limited mobility of a two-dimensional gas in a hard-wall well.
Result under test:
    mu = e L^6 / (pi^5 hbar D^2 C^2 G(x)),  G = exp(-x) (I0(x) - I1(x)),
    x = pi n C^2
L: mean width, D: rms roughness of one wall, C: correlation length,
n: sheet density.  Width correlation: D^2 exp(-r^2/C^2).
Working units: nm, eV, s; mobilities are returned in cm2/Vs.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive, j0, expit

pi = np.pi
HBAR = sc.hbar / sc.e                          # eV s
H0 = sc.hbar**2 / sc.m_e / sc.e * 1e18         # hbar^2/m0, eV nm^2
KB = sc.k / sc.e                               # eV/K
MASS, MASS_BARRIER, BARRIER = 0.067, 0.15, 1.0
KAPPA, GAP = 12.9, 1.52
DENSITY, ROUGH, CORR = 0.005, 0.3, 6.0         # nm^-2, nm, nm
WIDTH = 8.0
HM = H0 / MASS                                 # hbar^2/m, eV nm^2
KF = np.sqrt(2 * pi * DENSITY)
EF = HM * KF**2 / 2
COULOMB = sc.e / sc.epsilon_0 * 1e9 / KAPPA    # e^2/eps, eV nm
QTF = COULOMB / (2 * pi * HM)


def gauss(n, a, b):
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


def energy(L):
    return HM * pi**2 / (2 * L**2)


def slope(L):
    return -HM * pi**2 / L**3


def angular_factor(x):
    return ive(0, x) - ive(1, x)


def mobility(L, x=pi * DENSITY * CORR**2):
    g = angular_factor(x)
    return 1e-14 * L**6 / (pi**5 * HBAR * ROUGH**2 * CORR**2 * g)


def spectrum(q):
    return pi * ROUGH**2 * CORR**2 * np.exp(-q**2 * CORR**2 / 4)


def rate_to_mobility(rate):
    return 1e-14 * HM / HBAR**2 / rate


def form_factor(y):
    b = y**2 + 4 * pi**2
    tail = 32 * pi**4 * (-np.expm1(-y)) / (y**2 * b)
    return (3 * y + 8 * pi**2 / y - tail) / b


def mobility_integral(L, coupling, screening=None):
    """Angular integration; screening: None, 'sheet' or 'thick'."""
    th, w = gauss(60, 0, pi)
    q = 2 * KF * np.sin(th / 2)
    eps = np.ones_like(q)
    if screening == 'sheet':
        eps = 1 + QTF / q
    if screening == 'thick':
        eps = 1 + QTF * form_factor(q * L) / q
    f = (coupling / eps)**2 * spectrum(q) * (1 - np.cos(th))
    return rate_to_mobility(2 * (w @ f) / (2 * pi * HM * HBAR))


def local_exponent(fn, L):
    return np.log(fn(1.01 * L) / fn(0.99 * L)) / np.log(1.01 / 0.99)


def grid_energy(L, cells, pad=0):
    """Lowest level by finite differences; pad = barrier cells per side."""
    h = L / cells
    total = cells + 2 * pad
    face = np.arange(total)
    inside = (face >= pad) & (face < pad + cells)
    inv_m = np.where(inside, 1 / MASS, 1 / MASS_BARRIER)
    v = np.where(inside, 0.0, BARRIER)
    t = H0 * inv_m / (2 * h**2)
    diag = t[:-1] + t[1:] + (v[:-1] + v[1:]) / 2
    return eigh_tridiagonal(diag, -t[1:-1], eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def strip_coupling(L, Q, sines=10):
    """Gap per corrugation amplitude for a wall L + a cos(Q x)."""
    a = 0.002 * L * min(1.0, (Q * L)**2)
    x = 2 * pi / Q * np.arange(16) / 16
    u, wu = gauss(48, 0, 1)
    wall = (L + a * np.cos(Q * x))[:, None, None, None]
    dwall = (-a * Q * np.sin(Q * x))[:, None, None, None]
    k = (np.arange(-3, 3) + 0.5) * Q
    n = np.arange(1, sines + 1)
    wave = np.exp(1j * np.outer(x, k))[:, None, :, None]
    s = np.sin(pi * np.outer(u, n))[None, :, None, :]
    c = (n * pi * np.cos(pi * np.outer(u, n)))[None, :, None, :]
    f, fu = wave * s, wave * c
    uu = u[None, :, None, None]
    fx = 1j * k[None, None, :, None] * f - uu * dwall / wall * fu
    fz = fu / wall
    weight = (wall[:, :, 0, 0] * wu[None, :] / 16).reshape(-1, 1)
    f, fx, fz = [g.reshape(len(weight), -1) for g in (f, fx, fz)]
    ham = HM / 2 * (fx.conj().T @ (weight * fx)
                    + fz.conj().T @ (weight * fz))
    norm = f.conj().T @ (weight * f)
    e = eigh(ham, norm, eigvals_only=True, subset_by_index=[0, 1])
    return (e[1] - e[0]) / a


def strip_mobility(L, sines=10, angles=12):
    th, w = gauss(angles, 0, pi)
    q = 2 * KF * np.sin(th / 2)
    v = np.array([strip_coupling(L, p, sines) for p in q])
    f = v**2 * spectrum(q) * (1 - np.cos(th))
    return rate_to_mobility(2 * (w @ f) / (2 * pi * HM * HBAR))


def finite_well(L, barrier=BARRIER):
    """Ground energy with finite barriers and a mass step."""
    def match(k):
        kap = np.sqrt(2 * MASS_BARRIER / H0
                      * (barrier - HM * k**2 / 2))
        return (k / MASS * np.sin(k * L / 2)
                - kap / MASS_BARRIER * np.cos(k * L / 2))
    k = brentq(match, 1e-6, pi / L, xtol=1e-15, rtol=1e-14)
    return HM * k**2 / 2


def finite_slope(L, barrier=BARRIER):
    d = 0.02
    return (finite_well(L + d, barrier)
            - finite_well(L - d, barrier)) / (2 * d)


def doping_field(L, field_zero):
    """Squared wall couplings relative to the empty well, one iteration.
    field_zero: 0 for donors beyond z=L only, 0.5 for both sides."""
    n = np.arange(1, 41)
    z, w = gauss(200, 0, L)
    s = np.sqrt(2 / L) * np.sin(pi * np.outer(z, n) / L)
    f = COULOMB * DENSITY
    pot = -f * (z**2 / (2 * L) + L * np.cos(2 * pi * z / L)
                / (4 * pi**2) - field_zero * z)
    force = -f * (z / L - np.sin(2 * pi * z / L) / (2 * pi)
                  - field_zero)
    ham = np.diag(energy(L) * n**2) + s.T @ ((w * pot)[:, None] * s)
    c = eigh(ham)[1][:, 0]
    amp = np.sqrt(2 / L) * n * pi / L
    left, right = (amp @ c)**2, ((amp * (-1.0)**n) @ c)**2
    mean_force = w @ (force * (s @ c)**2)
    balance = HM / 2 * (left - right)
    assert abs(balance - mean_force) < 1e-4 * f
    ideal = 2 * pi**2 / L**3
    return (right / ideal)**2, (left / ideal)**2


def thermal_ratio(T):
    """Thermally averaged mobility over its zero-temperature value."""
    kt = KB * T
    mu_c = EF + kt * np.log1p(-np.exp(-EF / kt))
    e, w = gauss(2000, 0, mu_c + 40 * kt)
    f = expit((mu_c - e) / kt)
    weight = w * e * f * (1 - f) / kt
    assert abs(weight.sum() / EF - 1) < 1e-6
    mean = weight @ mobility(WIDTH, e * CORR**2 / HM) / weight.sum()
    return mean / mobility(WIDTH)


# --- thickness derivative from diagonalization at two widths
dL = 0.04
slope_num = (grid_energy(WIDTH + dL, 2000)
             - grid_energy(WIDTH - dL, 2000)) / (2 * dL)
assert abs(slope_num / slope(WIDTH) - 1) < 2e-4

# --- coupling for slow and fast corrugation of the wall
strip_ratios = []
for ql in (0.3, 1.0, 3.0, 6.0):
    r = strip_coupling(WIDTH, ql / WIDTH) / abs(slope(WIDTH))
    strip_ratios.append((ql, r))
    assert abs(r - 1) < 1e-3

# --- golden rule: numerical spectrum, broadened energy conservation
r_nodes, r_w = gauss(80, 0, 6 * CORR)
corr_r = r_w * r_nodes * ROUGH**2 * np.exp(-r_nodes**2 / CORR**2)


def spectrum_num(q):
    return 2 * pi * (j0(np.multiply.outer(q, r_nodes)) @ corr_r)


eta = 0.005 * EF
kp = np.linspace(0.98 * KF, 1.02 * KF, 161)[:, None]
th = (2 * pi * np.arange(64) / 64)[None, :]
q = np.sqrt(np.maximum(kp**2 + KF**2 - 2 * kp * KF * np.cos(th), 0))
delta = np.exp(-((HM * kp**2 / 2 - EF) / eta)**2 / 2)
delta = delta / (eta * np.sqrt(2 * pi))
cell = (kp[1, 0] - kp[0, 0]) * 2 * pi / 64
total = (kp * delta * spectrum_num(q)
         * (1 - kp * np.cos(th) / KF)).sum() * cell
rate_num = 2 * pi / HBAR * slope_num**2 * total / (2 * pi)**2
X = pi * DENSITY * CORR**2
G = angular_factor(X)
rate = pi**5 * ROUGH**2 * CORR**2 * G * HM / (HBAR * WIDTH**6)
assert abs(rate_num / rate - 1) < 2e-3

# --- the Boltzmann equation solved on the Fermi circle
ang = 2 * pi * np.arange(200) / 200
diff = ang[:, None] - ang[None, :]
W = spectrum_num(2 * KF * np.abs(np.sin(diff / 2))) * 2 * pi / 200
M = np.diag(W.sum(axis=1)) - W
drive = np.cos(ang)
response = np.linalg.lstsq(M, drive, rcond=1e-12)[0]
circle_rate = (drive @ drive) / (drive @ response)
circle_formula = 2 * pi * G * pi * ROUGH**2 * CORR**2
assert abs(circle_rate / circle_formula - 1) < 1e-6

# --- mobility and exponent from the corrugated strip
widths = (6.0, 8.0, 10.0)
mu_strip = [strip_mobility(L) for L in widths]
for L, m in zip(widths, mu_strip):
    assert abs(m / mobility(L) - 1) < 2e-3
power_strip = (np.log(mu_strip[2] / mu_strip[0])
               / np.log(widths[2] / widths[0]))
assert abs(power_strip - 6) < 0.01
mu_fine = strip_mobility(WIDTH, sines=14, angles=16)
shift = mu_fine / mu_strip[1] - 1
assert abs(shift) < 1e-3

# --- form factor by integration over the triangle z' < z
u, wu = gauss(60, 0, 1)
z1, z2 = u[:, None], u[:, None] * u[None, :]
pair = 4 * np.sin(pi * z1)**2 * np.sin(pi * z2)**2 * z1
for y in (0.5, 3.0):
    f_num = 2 * (wu @ (pair * np.exp(-y * (z1 - z2))) @ wu)
    assert abs(f_num / form_factor(y) - 1) < 1e-8

# --- static response at q = kF equals the density of states
# (units kF = hbar = m = 1; small imaginary part gives an O(1%) error)
kk = (np.arange(600) + 0.5)[:, None] / 600
aa = (2 * pi * np.arange(4000) / 4000)[None, :]
resp = (kk / (0.5 + kk * np.cos(aa) + 0.005j)).real.sum()
resp *= 4 / (2 * pi)**2 * (2 * pi / 4000) / 600
assert abs(resp * pi - 1) < 0.02

# --- finite barriers
e_fin = finite_well(WIDTH)
assert abs(grid_energy(WIDTH, 1600, 1200) / e_fin - 1) < 1e-4
assert abs(finite_slope(WIDTH, 1e6) / slope(WIDTH) - 1) < 2e-3


def mu_screened(L):
    return mobility_integral(L, slope(L), 'thick')


def mu_barrier(L):
    return mobility_integral(L, finite_slope(L))


def mu_both(L):
    return mobility_integral(L, finite_slope(L), 'thick')


p_scr = local_exponent(mu_screened, WIDTH)
p_bar = local_exponent(mu_barrier, WIDTH)
p_both = local_exponent(mu_both, WIDTH)
assert p_scr < 6 and p_bar < 6
assert mu_screened(WIDTH) > mobility(WIDTH)
assert mu_barrier(WIDTH) > mobility(WIDTH)

one_near, one_far = doping_field(WIDTH, 0.0)
sym_a, sym_b = doping_field(WIDTH, 0.5)
assert abs(sym_a - sym_b) < 1e-8 and one_near > 1 > one_far
drop = energy(WIDTH) - energy(WIDTH + ROUGH)
linear = -slope(WIDTH) * ROUGH

print(f"well mass {MASS} m0, barrier mass {MASS_BARRIER} m0")
print(f"barrier {BARRIER} eV, band gap {GAP} eV, permittivity {KAPPA}")
print(f"sheet density {DENSITY * 1e14:.1e} cm^-2")
print(f"rms roughness {ROUGH} nm, correlation length {CORR} nm")
print(f"Values at L = {WIDTH} nm, hard walls:")
print(f"E1 = {1e3 * energy(WIDTH):.2f} meV")
print(f"dE1/dL formula = {1e3 * slope(WIDTH):.3f} meV/nm")
print(f"dE1/dL numerical = {1e3 * slope_num:.3f} meV/nm")
print(f"rms subband-energy fluctuation = {1e3 * linear:.2f} meV")
print(f"Fermi wavenumber = {KF:.4f} nm^-1")
print(f"Fermi energy = {1e3 * EF:.2f} meV")
print(f"x = {X:.4f}, G(x) = {G:.4f} (dimensionless)")
print(f"transport rate formula = {rate:.4e} s^-1")
print(f"transport rate, golden-rule sum = {rate_num:.4e} s^-1")
print(f"transport time = {1e12 / rate:.4f} ps")
print(f"mobility = {mobility(WIDTH):.0f} cm2/Vs"
      f" = {mobility(WIDTH) * 1e-4:.3f} m2/Vs")
print(f"Boltzmann circle / formula = {circle_rate/circle_formula:.8f}")
for ql, r in strip_ratios:
    print(f"strip coupling / |dE1/dL| at QL={ql}: {r:.6f}")
print("Mobilities in cm2/Vs (hard wall; strip; screened;"
      " finite barrier; both):")
for L, m in zip(widths, mu_strip):
    print(f"L={L:4.1f} nm: {mobility(L):.0f}; {m:.0f};"
          f" {mu_screened(L):.0f}; {mu_barrier(L):.0f};"
          f" {mu_both(L):.0f}")
for L in widths:
    kfl = 2 * EF / HBAR * mobility(L) * 1e14 * HBAR**2 / HM
    print(f"kF times mean free path, hard wall, L={L} nm: {kfl:.2f}")
print(f"strip exponent, 6 to 10 nm = {power_strip:.4f}")
print(f"strip mobility shift, larger basis and angles = {shift:.1e}")
print(f"screening wavenumber = {QTF:.4f} nm^-1")
print(f"form factor at q=kF = {form_factor(KF * WIDTH):.4f}")
mu_sheet = mobility_integral(WIDTH, slope(WIDTH), 'sheet')
print(f"mobility, sheet screening = {mu_sheet:.0f} cm2/Vs")
print(f"local exponent, thick-layer screening = {p_scr:.3f}")
print(f"finite-barrier E1 = {1e3 * e_fin:.2f} meV")
print(f"finite-barrier dE1/dL = {1e3*finite_slope(WIDTH):.3f} meV/nm")
l_eff = pi * np.sqrt(HM / (2 * e_fin))
print(f"hard-wall width of equal energy = {l_eff:.3f} nm")
print(f"local exponent, finite barrier = {p_bar:.3f}")
print(f"local exponent, both effects = {p_both:.3f}")
print(f"full doping field = {1e3 * COULOMB * DENSITY:.2f} meV/nm")
print(f"mobility factor, one-sided doping, rough wall at donors"
      f" = {1 / one_near:.3f}")
print(f"mobility factor, one-sided doping, rough wall opposite"
      f" = {1 / one_far:.3f}")
print(f"mobility factor, symmetric doping = {1 / sym_a:.4f}")
for T in (4.2, 77.0):
    print(f"thermal mobility factor at {T} K = {thermal_ratio(T):.4f}")
print(f"energy drop for L+rms over linear value = {drop/linear:.4f}")
print(f"E2-E1 = {3e3 * energy(WIDTH):.1f} meV")
print(f"E1 / band gap = {energy(WIDTH) / GAP:.4f}")
print("checks complete")
```

Running it gives:

```
well mass 0.067 m0, barrier mass 0.15 m0
barrier 1.0 eV, band gap 1.52 eV, permittivity 12.9
sheet density 5.0e+11 cm^-2
rms roughness 0.3 nm, correlation length 6.0 nm
Values at L = 8.0 nm, hard walls:
E1 = 87.69 meV
dE1/dL formula = -21.923 meV/nm
dE1/dL numerical = -21.924 meV/nm
rms subband-energy fluctuation = 6.58 meV
Fermi wavenumber = 0.1772 nm^-1
Fermi energy = 17.86 meV
x = 0.5655, G(x) = 0.4473 (dimensionless)
transport rate formula = 2.9232e+12 s^-1
transport rate, golden-rule sum = 2.9235e+12 s^-1
transport time = 0.3421 ps
mobility = 8980 cm2/Vs = 0.898 m2/Vs
Boltzmann circle / formula = 1.00000000
strip coupling / |dE1/dL| at QL=0.3: 0.999900
strip coupling / |dE1/dL| at QL=1.0: 0.999883
strip coupling / |dE1/dL| at QL=3.0: 1.000005
strip coupling / |dE1/dL| at QL=6.0: 0.999995
Mobilities in cm2/Vs (hard wall; strip; screened; finite barrier; both):
L= 6.0 nm: 1598; 1598; 3714; 10325; 23994
L= 8.0 nm: 8980; 8981; 19654; 38821; 84961
L=10.0 nm: 34257; 34258; 71120; 114282; 237254
kF times mean free path, hard wall, L=6.0 nm: 3.31
kF times mean free path, hard wall, L=8.0 nm: 18.57
kF times mean free path, hard wall, L=10.0 nm: 70.84
strip exponent, 6 to 10 nm = 5.9999
strip mobility shift, larger basis and angles = -4.4e-07
screening wavenumber = 0.1963 nm^-1
form factor at q=kF = 0.7621
mobility, sheet screening = 26452 cm2/Vs
local exponent, thick-layer screening = 5.775
finite-barrier E1 = 53.64 meV
finite-barrier dE1/dL = -10.544 meV/nm
hard-wall width of equal energy = 10.228 nm
local exponent, finite barrier = 4.740
local exponent, both effects = 4.515
full doping field = 7.01 meV/nm
mobility factor, one-sided doping, rough wall at donors = 0.825
mobility factor, one-sided doping, rough wall opposite = 1.139
mobility factor, symmetric doping = 0.9675
thermal mobility factor at 4.2 K = 1.0013
thermal mobility factor at 77.0 K = 1.4257
energy drop for L+rms over linear value = 0.9464
E2-E1 = 263.1 meV
E1 / band gap = 0.0577
checks complete
```
